# The bound-electron propagator in the Furry picture: verification in Python

```python
# Furry-picture electron propagator, units hbar = c = m = 1.
# h = one-particle Dirac Hamiltonian in a static potential, eigenpairs (eps_n, phi_n);
# |0> = state with all levels below mu filled; G(t) = -i<0|T psi(t) psi^+(0)|0>, S = G gamma0.
# Result under test:
#   G(t) = -i theta(t) sum_{eps>mu} phi phi^+ e^{-i eps t} + i theta(-t) sum_{eps<mu} (same)
#        = int_C dE/(2 pi) e^{-iEt} (E-h)^{-1},
#   C below the real axis left of mu, above it right of mu.
# Part A: 4-site Dirac ring, exact Fock space against contour quadrature and spectral sum.
# Part B: free limit.  Part C: He+ (Z=2, point nucleus, kappa=-1), basis sum against ODE.
import numpy as np
import scipy.sparse as sp
from math import factorial
from scipy.linalg import expm
from scipy.special import gammaln
from scipy.integrate import solve_ivp
from scipy.constants import alpha, physical_constants

mc2_eV = physical_constants['electron mass energy equivalent in MeV'][0] * 1e6
def cs(z, d=8): return f"{z.real:+.{d}f}{z.imag:+.{d}f}i"
def dev(x, y): return np.abs(x - y).max()

# ---------------- Part A ----------------
sites = 4; M = 2 * sites; one = np.eye(M)
def ring_h(depth):
    B = -1j * (np.roll(np.eye(sites), 1, axis=1) - np.eye(sites))
    V = np.zeros((sites, sites)); V[0, 0] = -depth
    return np.block([[np.eye(sites) + V, B], [B.conj().T, -np.eye(sites) + V]])

def jordan_wigner(k):
    op = sp.identity(1, format='csr')
    for j in range(M):
        f = np.diag([1., -1.]) if j < k else (np.array([[0., 1.], [0., 0.]]) if j == k else np.eye(2))
        op = sp.kron(op, sp.csr_matrix(f), format='csr')
    return op
c = [jordan_wigner(k) for k in range(M)]
number = np.rint(sum((x.T @ x).diagonal() for x in c)).astype(int)

class Fock:
    def __init__(self, h):
        self.H = sum(h[i, j] * (c[i].T @ c[j]) for i in range(M) for j in range(M)).toarray()
        self.E, self.W = np.linalg.eigh(self.H)
        self.N_ground = int(round(np.abs(self.W[:, 0])**2 @ number))
    def U(self, tau, E0=0.0):
        return (self.W * np.exp(-1j * (self.E - E0) * tau)) @ self.W.conj().T
    def lowest(self, N):
        idx = np.where(number == N)[0]
        e, w = np.linalg.eigh(self.H[np.ix_(idx, idx)])
        v = np.zeros(2**M, complex); v[idx] = w[:, 0]
        return e[0], v
    def greater(self, N, tau):   # -i <c_i(tau) c_j^+>
        E0, v = self.lowest(N); A = np.array([x.T @ v for x in c]).T
        return -1j * A.conj().T @ self.U(tau, E0) @ A
    def lesser(self, N, tau):    # +i <c_j^+ c_i(tau)>
        E0, v = self.lowest(N); A = np.array([x @ v for x in c]).T
        return 1j * (A.conj().T @ self.U(-tau, E0) @ A).T
    def ordered(self, N, t, eta=0.0):
        tau = t * (1 - 1j * eta)
        return self.greater(N, tau) if t > 0 else self.lesser(N, tau)

xg, wg = np.polynomial.legendre.leggauss(16)
def contour_G(hm, mu, y_left, y_right, t, L=60.0):
    # horizontal at y_left, vertical at mu, horizontal at y_right; tails by repeated partial integration
    pts = [mu - L + 1j * y_left, mu + 1j * y_left, mu + 1j * y_right, mu + L + 1j * y_right]
    total = np.zeros((M, M), complex)
    for a, b, n in zip(pts[:-1], pts[1:], (240, 8, 240)):
        if a == b: continue
        step = (b - a) / n
        E = (a + step * (np.arange(n)[:, None] + 0.5 + 0.5 * xg)).ravel()
        w = np.tile(0.5 * step * wg, n)
        total += np.einsum('k,kij->ij', w * np.exp(-1j * E * t), np.linalg.inv(E[:, None, None] * one - hm))
    def tail(E0):
        R = np.linalg.inv(E0 * one - hm)
        return np.exp(-1j * E0 * t) * sum((-1)**k * factorial(k) * np.linalg.matrix_power(R, k + 1)
                                          / (1j * t)**(k + 1) for k in range(10))
    return (total + tail(pts[3]) - tail(pts[0])) / (2 * np.pi)

def spectral_G(h, mu, t):
    e, p = np.linalg.eigh(h)
    keep = (e > mu) if t > 0 else (e < mu)
    return (-1j if t > 0 else 1j) * (p[:, keep] * np.exp(-1j * e[keep] * t)) @ p[:, keep].conj().T

t0, y0, eta = 1.5, 0.5, 0.3
h1, h3 = ring_h(1.0), ring_h(3.0)
F1, F3 = Fock(h1), Fock(h3)
e1, p1 = np.linalg.eigh(h1); e3, p3 = np.linalg.eigh(h3)
U = F1.U(t0); u1 = expm(-1j * h1 * t0)
for i in (0, 5):   # Heisenberg field evolves with exp(-iht)
    assert dev(U.conj().T @ (c[i] @ U), sum(u1[i, j] * c[j] for j in range(M)).toarray()) < 1e-11
d = [sum(np.conj(p1[i, n]) * c[i] for i in range(M)).toarray() for n in range(M)]
for n, k in ((0, 0), (0, 5), (4, 4), (3, 4)):
    assert dev(d[n] @ d[k].conj().T + d[k].conj().T @ d[n], (n == k) * np.eye(2**M)) < 1e-12
    assert np.abs(d[n] @ d[k] + d[k] @ d[n]).max() < 1e-12
E_sea = e1[e1 < 0].sum()
H_ab = E_sea * np.eye(2**M) + sum(e1[n] * d[n].conj().T @ d[n] if e1[n] > 0
                                  else -e1[n] * d[n] @ d[n].conj().T for n in range(M))
assert dev(H_ab, F1.H) < 1e-11 and abs(F1.E[0] - E_sea) < 1e-11
assert F1.N_ground == 4 and F3.N_ground == 5
assert e1[3] < -0.6 and 0 < e1[4] < 0.8 < e1[5] and e3[3] < -0.8 < e3[4] < 0 < e3[5]
worst = 0.0
for t in (t0, -t0):
    for F, h, N, mu in ((F1, h1, 4, 0.0), (F1, h1, 4, -0.6), (F1, h1, 5, 0.8), (F3, h3, 4, -0.8), (F3, h3, 5, 0.0)):
        ref = F.ordered(N, t)
        err = max(dev(ref, contour_G(h, mu, -y0, y0, t)), dev(ref, spectral_G(h, mu, t)))
        assert err < 1e-9; worst = max(worst, err)
    for F, h in ((F1, h1), (F3, h3)):   # eps(1 - i eta) on the real axis = ground state at complex time
        assert dev(F.ordered(F.N_ground, t, eta), contour_G(h * (1 - 1j * eta), 0.0, 0.0, 0.0, t)) < 1e-9
    for F, e, p in ((F1, e1, p1), (F3, e3, p3)):   # one more filled level
        assert dev(F.ordered(5, t) - F.ordered(4, t),
                   1j * np.outer(p[:, 4], p[:, 4].conj()) * np.exp(-1j * e[4] * t)) < 1e-11
    dt = 1e-4
    assert dev(1j * (F1.ordered(4, t + dt) - F1.ordered(4, t - dt)) / (2 * dt), h1 @ F1.ordered(4, t)) < 1e-6
    retarded = F1.greater(4, t) - F1.lesser(4, t) if t > 0 else 0 * one
    assert dev(retarded, contour_G(h1, 0.0, y0, y0, t)) < 1e-9
    assert dev(retarded, F1.ordered(4, t)) > 0.1
assert dev(F1.greater(4, 0.0) - F1.lesser(4, 0.0), -1j * one) < 1e-12
xq, wq = np.polynomial.legendre.leggauss(60)
om = np.tan(np.pi / 4 * (xq + 1)); wo = np.pi / 4 * wq * (1 + om**2)
G_sym = sum(w * 1j / (2 * np.pi) * (np.linalg.inv(1j * o * one - h1) + np.linalg.inv(-1j * o * one - h1))
            for o, w in zip(om, wo))
assert dev(G_sym, 0.5 * (F1.greater(4, 0.0) + F1.lesser(4, 0.0))) < 1e-10
vac = F1.lowest(4)[1]
dens_fock = np.array([np.linalg.norm(x @ vac)**2 - 0.5 for x in c])
dens_wick = (-1j * np.diag(G_sym)).real
assert dev(dens_fock, dens_wick) < 1e-10
print(f"A: ring, {sites} sites, mass 1, spacing 1; energies in m, times in 1/m")
print(f"|t| = {t0}, contour offset = {y0}, eta = {eta}")
print("levels depth 0:", " ".join(f"{x:.4f}" for x in np.linalg.eigvalsh(ring_h(0.0))))
print("levels depth 1:", " ".join(f"{x:.4f}" for x in e1))
print("levels depth 3:", " ".join(f"{x:.4f}" for x in e3))
print(f"depth 1 vacuum energy: Fock {F1.E[0]:.8f}, sea sum {E_sea:.8f} m")
print(f"electrons in ground state: depth 1: {F1.N_ground}, depth 3: {F3.N_ground}")
for t in (t0, -t0):
    print(f"depth 1 G00(t={t:+}) Fock {cs(F1.ordered(4, t)[0, 0])}")
    print(f"depth 1 G00(t={t:+}) contour mu=0 {cs(contour_G(h1, 0.0, -y0, y0, t)[0, 0])}")
    print(f"depth 1 G00(t={t:+}) retarded {cs(contour_G(h1, 0.0, y0, y0, t)[0, 0])}")
print(f"depth 1 G00(t={t0}) mu=0.8 (N=5) {cs(contour_G(h1, 0.8, -y0, y0, t0)[0, 0])}")
print(f"depth 3 G00(t={t0}) mu=-0.8 (N=4) {cs(contour_G(h3, -0.8, -y0, y0, t0)[0, 0])}")
print(f"depth 3 G00(t={t0}) mu=0 (N=5) {cs(contour_G(h3, 0.0, -y0, y0, t0)[0, 0])}")
print(f"|phi(0)|^2 of level 5: depth 1 {abs(p1[0, 4])**2:.8f}, depth 3 {abs(p3[0, 4])**2:.8f}")
print(f"largest Fock/contour/sum deviation = {worst:.1e}")
print("depth 1 vacuum number per site:", " ".join(f"{x:+.6f}" for x in dens_wick[:4] + dens_wick[4:]))

# ---------------- Part B ----------------
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
g0 = np.diag([1., 1., -1., -1.]); z2 = np.zeros((2, 2))
gam = [np.block([[z2, s], [-s, z2]]) for s in pauli]
pvec = np.array([0.3, -0.4, 1.2]); Ec = 0.7 + 0.2j
gp = sum(p * g for p, g in zip(pvec, gam))
for V in (0.0, -0.3):
    ef, pf = np.linalg.eigh(g0 @ gp + g0 + V * np.eye(4))
    S = (pf / (Ec - ef)) @ pf.conj().T @ g0
    assert dev((g0 * (Ec - V) - gp - np.eye(4)) @ S, np.eye(4)) < 1e-12
    assert dev(S, (g0 * (Ec - V) - gp + np.eye(4)) / ((Ec - V)**2 - pvec @ pvec - 1)) < 1e-12
roots = np.roots([1, 0, -(pvec @ pvec + 1) + 1e-3j])
assert all(r.real * r.imag < 0 for r in roots)
print(f"B: p = {pvec.tolist()} m; poles of 1/(E^2-p^2-1+0.001i): {cs(roots[0], 6)}, {cs(roots[1], 6)} m")

# ---------------- Part C ----------------
Z = 2; g = Z * alpha; kappa = -1; gm = np.sqrt(1 - g * g); a = 2 * gm
Nb = 200; lam = 5 * g; n = np.arange(Nb)
lg = gammaln(n + a + 1) - gammaln(n + 1)
s = np.exp(-0.5 * np.abs(lg[:, None] - lg[None, :]))
inv_r = 2 * lam * s / a
Bm = lam * s * np.sign(n[:, None] - n[None, :]) + kappa * inv_r     # d/dr + kappa/r
hC = np.block([[np.eye(Nb) - g * inv_r, Bm.T], [Bm, -np.eye(Nb) - g * inv_r]])
eC, pC = np.linalg.eigh(hC)
sommerfeld = [(1 + (g / (k + gm))**2)**-0.5 for k in (0, 1)]
assert eC[Nb - 1] < -1 and abs(eC[Nb] - sommerfeld[0]) < 1e-12 and abs(eC[Nb + 1] - sommerfeld[1]) < 1e-12
sl = 0.5 + g / (2 * lam)
cu = (g / lam)**(gm + 0.5) * np.exp(0.5 * (lg - gammaln(a + 1))) * ((sl - 1) / sl)**n / sl**(a + 1)
f = np.concatenate([cu, np.zeros(Nb)])
assert abs(f @ f - 1) < 1e-12
weight = (pC.T @ f)**2
norm_u = (2 * g)**(gm + 0.5) * np.exp(-0.5 * gammaln(a + 1))

def resolvent_ode(E):
    # <f|(E-h)^{-1}|f> from regular and decaying solutions with e^{+-qr} factored out
    E = complex(E); q = np.sqrt(1 - E * E); r0, R = 1e-6, 20 / g
    def rhs(r, P, Q, shift):
        return (-kappa * P / r + (E + 1 + g / r) * Q + shift * P,
                kappa * Q / r - (E - 1 + g / r) * P + shift * Q)
    Q_end = -q / (E + 1)
    inw = solve_ivp(lambda r, y: np.array(rhs(r, y[0], y[1], q)), (R, r0), np.array([1, Q_end], complex),
                    method='DOP853', rtol=1e-10, atol=1e-20, dense_output=True)
    def forward(r, y):
        dP, dQ = rhs(r, y[0], y[1], -q); u = norm_u * r**gm * np.exp(-g * r)
        return np.array([dP, dQ, -q * y[2] + y[0] * u, u * inw.sol(r)[0] * y[2]])
    start = np.array([r0**gm, r0**gm * (gm - 1) / g, norm_u * r0**(a + 1) / (a + 1), 0], complex)
    out = solve_ivp(forward, (r0, R), start, method='DOP853', rtol=1e-10,
                    atol=np.array([1e-20, 1e-20, 1e-30, 1e-12]), first_step=0.1 * r0)
    assert inw.success and out.success
    P0, Q0, _, integral = out.y[:, -1]
    return 2 * integral / (P0 * Q_end - Q0)

mu_gap = 0.5 * (eC[Nb] + eC[Nb + 1]); res = {}
for E in (1j, mu_gap):
    res[E] = (complex((weight / (E - eC)).sum()), resolvent_ode(E))
    assert abs(res[E][0] / res[E][1] - 1) < 2e-8
w_neg = weight[:Nb].sum()
xq, wq = np.polynomial.legendre.leggauss(40)
om = np.tan(np.pi / 4 * (xq + 1)); wo = np.pi / 4 * wq * (1 + om**2)
sign_h = -2 / np.pi * sum(w * (f @ np.linalg.solve(1j * o * np.eye(2 * Nb) - hC, f.astype(complex))).real
                          for o, w in zip(om, wo))
w_wick = 0.5 * (1 - sign_h)
assert abs(w_wick - w_neg) < 1e-10
assert w_neg < (1 - gm) / (1 + gm) and abs(w_neg / (g * g / 4) - 1) < 2 * g * g
centre, rho = 1 - 0.49 * g * g, 0.1 * g * g
zs = rho * np.exp(1j * np.pi * (np.arange(8) + 0.5) / 8)    # lower half follows by complex conjugation
vals = np.array([resolvent_ode(centre + z) for z in zs])
residue = (vals * zs).real.mean()
pole = centre + (vals * zs**2).real.mean() / residue
assert abs(residue - (1 + gm) / 2) < 2e-8 and abs(weight[Nb] - (1 + gm) / 2) < 1e-10
assert abs((1 - pole) / (1 - gm) - 1) < 1e-7
print(f"C: He+, Z = {Z}, alpha = {alpha:.12f}, mc^2 = {mc2_eV:.3f} eV")
print(f"Z alpha = {g:.10f}, gamma = {gm:.12f}")
print(f"basis {Nb}+{Nb}, lambda = {lam:.8f} mc/hbar")
print(f"-1 - (highest negative level) = {-1 - eC[Nb - 1]:.3e} mc^2 (basis dependent)")
print(f"eps_1s: basis {eC[Nb]:.12f}, Sommerfeld {sommerfeld[0]:.12f} mc^2")
print(f"eps_2s: basis {eC[Nb + 1]:.12f}, Sommerfeld {sommerfeld[1]:.12f} mc^2")
print(f"1s binding = {1 - eC[Nb]:.8e} mc^2 = {(1 - eC[Nb]) * mc2_eV:.5f} eV")
print(f"2s binding = {1 - eC[Nb + 1]:.8e} mc^2 = {(1 - eC[Nb + 1]) * mc2_eV:.5f} eV")
print(f"vacuum crossing window (-1, eps_1s) width = {1 + eC[Nb]:.10f} mc^2")
print(f"1s-2s window = {eC[Nb + 1] - eC[Nb]:.8e} mc^2 = {(eC[Nb + 1] - eC[Nb]) * mc2_eV:.5f} eV")
print(f"zeroth-order 1s^2 energy 2(eps_1s-1) = {2 * (eC[Nb] - 1) * mc2_eV:.5f} eV")
print(f"resolvent at E=i: sum {cs(res[1j][0], 9)} 1/mc^2")
print(f"resolvent at E=i: ODE {cs(res[1j][1], 9)} 1/mc^2")
print(f"gap midpoint mu = {mu_gap:.12f} mc^2")
print(f"resolvent at mu: sum {res[mu_gap][0].real:.4f}, ODE {res[mu_gap][1].real:.4f} 1/mc^2")
print(f"t<0 weight: sum {w_neg:.7e}, imaginary axis {w_wick:.7e}")
print(f"(Z alpha)^2/4 = {g * g / 4:.7e}, bound (1-gamma)/(1+gamma) = {(1 - gm) / (1 + gm):.7e}")
print(f"t>0 weight: 1s {weight[Nb]:.10f}, other positive {weight[Nb + 1:].sum():.4e}")
print(f"loop centre 1 - {1 - centre:.6e}, radius {rho:.6e} mc^2, 16 points")
print(f"loop residue {residue:.9f}, (1+gamma)/2 = {(1 + gm) / 2:.9f}")
print(f"loop pole binding = {1 - pole:.7e} mc^2")
print(f"t<0 weight with mu in the 1s-2s gap = {w_neg + weight[Nb]:.10f}")
print("every check passed")
```

Printed output:

```
A: ring, 4 sites, mass 1, spacing 1; energies in m, times in 1/m
|t| = 1.5, contour offset = 0.5, eta = 0.3
levels depth 0: -2.2361 -1.7321 -1.7321 -1.0000 1.0000 1.7321 1.7321 2.2361
levels depth 1: -2.7989 -2.0000 -1.7968 -1.1569 0.5545 1.3740 1.6972 2.1269
levels depth 3: -4.6178 -2.4303 -2.0000 -1.3605 -0.5586 1.2149 1.6624 2.0898
depth 1 vacuum energy: Fock -7.75256005, sea sum -7.75256005 m
electrons in ground state: depth 1: 4, depth 3: 5
depth 1 G00(t=+1.5) Fock -0.55726353-0.30301416i
depth 1 G00(t=+1.5) contour mu=0 -0.55726353-0.30301416i
depth 1 G00(t=+1.5) retarded -0.63307658-0.15693915i
depth 1 G00(t=-1.5) Fock -0.07581306-0.14607501i
depth 1 G00(t=-1.5) contour mu=0 -0.07581306-0.14607501i
depth 1 G00(t=-1.5) retarded +0.00000000-0.00000000i
depth 1 G00(t=1.5) mu=0.8 (N=5) -0.12247980+0.09325822i
depth 3 G00(t=1.5) mu=-0.8 (N=4) +0.22833226-0.20860896i
depth 3 G00(t=1.5) mu=0 (N=5) -0.01230413+0.00797540i
|phi(0)|^2 of level 5: depth 1 0.58827603, depth 3 0.32375091
largest Fock/contour/sum deviation = 1.5e-14
depth 1 vacuum number per site: +0.111459 -0.070942 -0.008910 -0.031607
B: p = [0.3, -0.4, 1.2] m; poles of 1/(E^2-p^2-1+0.001i): +1.640122-0.000305i, -1.640122+0.000305i m
C: He+, Z = 2, alpha = 0.007297352564, mc^2 = 510998.951 eV
Z alpha = 0.0145947051, gamma = 0.999893491619
basis 200+200, lambda = 0.07297353 mc/hbar
-1 - (highest negative level) = 4.098e-06 mc^2 (basis dependent)
eps_1s: basis 0.999893491619, Sommerfeld 0.999893491619 mc^2
eps_2s: basis 0.999973372550, Sommerfeld 0.999973372550 mc^2
1s binding = 1.06508381e-04 mc^2 = 54.42567 eV
2s binding = 2.66274497e-05 mc^2 = 13.60660 eV
vacuum crossing window (-1, eps_1s) width = 1.9998934916 mc^2
1s-2s window = 7.98809312e-05 mc^2 = 40.81907 eV
zeroth-order 1s^2 energy 2(eps_1s-1) = -108.85134 eV
resolvent at E=i: sum -0.499946754-0.500053235i 1/mc^2
resolvent at E=i: ODE -0.499946754-0.500053235i 1/mc^2
gap midpoint mu = 0.999933432085 mc^2
resolvent at mu: sum 25035.9311, ODE 25035.9311 1/mc^2
t<0 weight: sum 5.3243377e-05, imaginary axis 5.3243377e-05
(Z alpha)^2/4 = 5.3251354e-05, bound (1-gamma)/(1+gamma) = 5.3257027e-05
t>0 weight: 1s 0.9999467458, other positive 1.0813e-08
loop centre 1 - 1.043727e-04, radius 2.130054e-05 mc^2, 16 points
loop residue 0.999946746, (1+gamma)/2 = 0.999946746
loop pole binding = 1.0650838e-04 mc^2
t<0 weight with mu in the 1s-2s gap = 0.9999999892
every check passed
```
